**Dangling level of an alternating chain cut at a strong bond**

A semi-infinite chain has site energies `e_T` (terminal kind) and `e_P` (partner kind), a first bond `weak` and a second bond `strong`. If `weak` is smaller in magnitude than `strong`, the chain has one bound state, at energy `e_T`, with amplitude ratio `-weak/strong` per cell and no weight on partner atoms. The program asserts this by diagonalizing finite chains with several signs and orderings, by a semi-infinite surface Green function, and by comparing the complete spectrum of a finite chain with the derived one. It also asserts that a cut at the weak bond leaves no state outside the bands, and that random bonds and partner energies leave the level in place. Further assertions cover the first-order shifts, the spread due to disorder, the decay inside the gap and the electrostatic estimates. For round parameters in the rough regime of silicon nitride, the output shows a level at 1.10 eV, 1.54 eV below the conduction edge. It also shows a shift of -0.17 eV when each atom carries two hybrids. A separate electrostatic estimate, with an assumed charge radius of 0.3 nm and a relative permittivity of 4, gives a repulsion of about 1.2 eV for a second electron. A radius near 0.12 nm, as for a free-atom silicon hybrid, would more than double it, so the estimate does not settle whether a second electron is bound. The time printed for the write field rests on an assumed vibrational attempt rate. If the field ends 12 to 22 cells from the cut and the bands are flat beyond, the resonance of the tilted chain itself decays about 200 times faster, in roughly 5e-8 s.

## Verification by program

```python
"""
Result under test: a semi-infinite chain a0-b0=a1-b1=... is left by cutting a
strong bond in front of a0. It has exactly one bound state, at energy e_T.
  e_T, e_P : orbital energies of terminal-kind (a) and partner-kind (b) atoms, eV
  weak     : matrix element a_n - b_n, eV
  strong   : matrix element b_n - a_(n+1), eV; |weak| < |strong|
  cell     : distance between successive a atoms, nm
The state lives on a atoms only, with amplitude ratio -weak/strong per cell.
Model numbers are round effective values in the rough regime of silicon nitride.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def matrix_from(energies, bonds):
    return np.diag(energies) + np.diag(bonds, 1) + np.diag(bonds, -1)


def chain(e_t, e_p, first, second, cells):
    energies = np.tile([e_t, e_p], cells).astype(float)
    bonds = np.tile([first, second], cells)[:-1].astype(float)
    return matrix_from(energies, bonds)


def terminal_state(h):
    values, vectors = np.linalg.eigh(h)
    j = np.argmax(vectors[0] ** 2)
    return values[j], vectors[:, j]


def outside_bands(h, e_t, e_p, s, w):
    mean, half = (e_t + e_p) / 2, (e_t - e_p) / 2
    inner = np.hypot(half, abs(s) - abs(w))
    outer = np.hypot(half, abs(s) + abs(w))
    values = np.linalg.eigvalsh(h)
    distance = abs(values - mean)
    return values[(distance < inner - 1e-9) | (distance > outer + 1e-9)]


e_T, e_P, strong, weak, cell = 1.1, -1.1, 3.4, 1.0, 0.30
r = weak / strong
CELLS = 60

# Strong cut: one state per end, at that end's orbital energy; weak cut: none.
for et, ep, s, w in [(e_T, e_P, strong, weak), (e_P, e_T, strong, weak),
                     (0.3, -0.9, -2.0, 1.4)]:
    h = chain(et, ep, w, s, CELLS)
    level, state = terminal_state(h)
    assert abs(level - et) < 1e-10
    assert np.max(abs(state[1:40:2])) < 1e-8
    assert np.allclose(state[2:12:2] / state[0:10:2], -w / s, atol=1e-8)
    found = outside_bands(h, et, ep, s, w)
    assert len(found) == 2 and np.allclose(found, sorted([et, ep]), atol=1e-10)
    assert len(outside_bands(chain(et, ep, s, w, CELLS), et, ep, s, w)) == 0

h0 = chain(e_T, e_P, weak, strong, CELLS)
level, state = terminal_state(h0)
weights = state[0::2] ** 2
assert np.allclose(weights[:5], (1 - r**2) * r ** (2 * np.arange(5)), atol=1e-10)
weak_cut_count = len(outside_bands(chain(e_T, e_P, strong, weak, CELLS),
                                   e_T, e_P, strong, weak))

# Complete spectrum of a chain with one extra a atom: hard-wall waves plus e_T.
n_b = 12
odd = chain(e_T, e_P, weak, strong, n_b + 1)[:-1, :-1]
angles = np.pi * np.arange(1, n_b + 1) / (n_b + 1)
product = strong**2 + weak**2 + 2 * strong * weak * np.cos(angles)
root = np.sqrt(((e_T - e_P) / 2) ** 2 + product)
middle = (e_T + e_P) / 2
predicted = np.sort(np.concatenate([middle - root, [e_T], middle + root]))
assert np.allclose(np.linalg.eigvalsh(odd), predicted, atol=1e-10)

# Semi-infinite surface Green function: residue at e_T is the terminal weight.
eta, green = 1e-6, 0j
for _ in range(400):
    green = 1 / (1j * eta - weak**2 / (e_T - e_P + 1j * eta - strong**2 * green))
residue = (1j * eta * green).real
assert abs(residue - (1 - r**2)) < 1e-5

# Band edges from Bloch diagonalization, with optional a-a coupling.
def bloch_edges(coupling):
    lower, upper = [], []
    for k in np.linspace(0, 2 * np.pi, 401):
        off = weak + strong * np.exp(-1j * k)
        m = np.array([[e_T + 2 * coupling * np.cos(k), off], [np.conj(off), e_P]])
        low, high = np.linalg.eigvalsh(m)
        lower.append(low)
        upper.append(high)
    return max(lower), min(upper)


valence, conduction = bloch_edges(0.0)
depth = conduction - level
half = (e_T - e_P) / 2
assert abs(depth - (np.hypot(half, strong - weak) - abs(half))) < 1e-9

# Random bonds and random partner energies leave the level untouched.
rng = np.random.default_rng(7)
random_bonds = np.empty(2 * CELLS - 1)
random_bonds[0::2] = rng.uniform(0.6, 1.4, CELLS)
random_bonds[1::2] = rng.uniform(2.8, 4.0, CELLS - 1)
random_energies = np.tile([e_T, e_P], CELLS)
random_energies[1::2] += rng.uniform(-0.3, 0.3, CELLS)
level_random = terminal_state(matrix_from(random_energies, random_bonds))[0]
assert abs(level_random - e_T) < 1e-10

# Perturbations that do move the level.
P_end = np.zeros_like(h0)
P_end[0, 0] = 1
P_second = np.zeros_like(h0)
for i in range(0, 2 * CELLS - 2, 2):
    P_second[i, i + 2] = P_second[i + 2, i] = 1
P_field = -np.diag(np.arange(2 * CELLS) * cell / 2)


def slope(perturbation, step=1e-4):
    up = terminal_state(h0 + step * perturbation)[0]
    down = terminal_state(h0 - step * perturbation)[0]
    return (up - down) / (2 * step)


field_slope = -cell * r**2 / (1 - r**2)
assert abs(slope(P_end) - (1 - r**2)) < 1e-5
assert abs(slope(P_second) + 2 * r) < 1e-5
assert abs(slope(P_field) - field_slope) < 1e-5

end_shift, second = 0.5, 0.2
shift_up = terminal_state(h0 + end_shift * P_end)[0] - e_T
shift_down = terminal_state(h0 - end_shift * P_end)[0] - e_T
level_second = terminal_state(h0 + second * P_second)[0]
depth_second = bloch_edges(second)[1] - level_second
step = 1e-3
curvature = (terminal_state(h0 + step * P_field)[0]
             + terminal_state(h0 - step * P_field)[0] - 2 * level) / step**2
field_write, field_hold = 0.5, 0.1   # V/nm; 1 V/nm = 10 MV/cm
short_cells = 4
short_shift = terminal_state(chain(e_T, e_P, weak, strong, short_cells))[0] - e_T

# Site-energy disorder, sampled.
sigma, draws, small = 0.2, 2000, 8
stack = np.repeat(chain(e_T, e_P, weak, strong, small)[None], draws, axis=0)
index = np.arange(2 * small)
stack[:, index, index] += rng.normal(0, sigma, (draws, 2 * small))
values, vectors = np.linalg.eigh(stack)
chosen = np.argmax(vectors[:, 0, :] ** 2, axis=1)
spread = np.std(values[np.arange(draws), chosen])
spread_formula = sigma * np.sqrt((1 - r**2) / (1 + r**2))
# Sampling error is about 2 %, higher-order terms add less than that.
assert abs(spread / spread_formula - 1) < 0.08


# Decay in the gap and field emission through the tilted gap.
def decay_per_cell(energy):
    c = (strong**2 + weak**2 - (energy - e_T) * (energy - e_P)) / (2 * strong * weak)
    return np.arccosh(max(c, 1.0))


def transfer_decay(energy):
    first = np.array([[1, 0], [(energy - e_T) / weak, -strong / weak]])
    then = np.array([[-weak / strong, (energy - e_P) / strong], [0, 1]])
    return -np.log(np.min(abs(np.linalg.eigvals(then @ first))))


for energy in (e_T, e_T + 0.5 * depth, e_T + 0.9 * depth):
    assert abs(decay_per_cell(energy) - transfer_decay(energy)) < 1e-9
assert abs(transfer_decay(e_T) - np.log(strong / weak)) < 1e-10


def emission_exponent(field):
    return 2 / (field * cell) * quad(decay_per_cell, e_T, conduction)[0]


barrier_cells = int(depth / (field_hold * cell))
cell_sum = sum(2 * transfer_decay(e_T + field_hold * cell * (j + 0.5))
               for j in range(barrier_cells))
# The sum samples each cell once and drops the last fraction of a cell.
assert abs(cell_sum / emission_exponent(field_hold) - 1) < 0.02
attempt = 1e13
exponent_write = emission_exponent(field_write)
exponent_hold = emission_exponent(field_hold)
temperature = 85 + const.zero_Celsius
kT = const.k * temperature / const.e
thermal_time = np.exp(depth / kT) / attempt


# Electrostatics of a charged shell of given radius: integrated field energy, eV.
radius, eps_fast, eps_static = 0.3, 4.0, 7.0
def field_energy(charge, eps):
    q, size = charge * const.e, radius * 1e-9
    def density(u):   # u = size / distance
        x = size / u
        e_field = q / (4 * np.pi * const.epsilon_0 * eps * x**2)
        shell = 4 * np.pi * x**2 * size / u**2
        return 0.5 * const.epsilon_0 * eps * e_field**2 * shell / const.e
    return quad(density, 1e-9, 1, epsabs=1e-12)[0]


repulsion = field_energy(2, eps_fast) - 2 * field_energy(1, eps_fast)
polarization = field_energy(1, eps_fast) - field_energy(1, eps_static)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * radius * 1e-9)
assert abs(repulsion - coulomb / eps_fast) < 1e-6
assert abs(polarization - coulomb / 2 * (1 / eps_fast - 1 / eps_static)) < 1e-6

# Two hybrids per atom: dangling Si, then Si=N, N=Si, Si=N, ...
pairs = 80
hybrid_energies = np.array([e_T] + [e_T, e_P, e_P, e_T] * (pairs // 2))
hybrid_bonds = np.tile([weak, strong], pairs)
hybrid_level = terminal_state(matrix_from(hybrid_energies, hybrid_bonds))[0]
hybrid_low, hybrid_high = [], []
for k in np.linspace(0, 2 * np.pi, 401):
    m = matrix_from([e_T, e_T, e_P, e_P], [weak, strong, weak]).astype(complex)
    m[0, 3] += strong * np.exp(-1j * k)
    m[3, 0] += strong * np.exp(1j * k)
    bands = np.linalg.eigvalsh(m)
    hybrid_low.append(bands[1])
    hybrid_high.append(bands[2])
assert max(hybrid_low) < hybrid_level < min(hybrid_high)
assert abs(hybrid_level - e_T) > 0.01

print(f"Terminal (Si) orbital energy: {e_T:.2f} eV")
print(f"Partner (N) orbital energy: {e_P:.2f} eV")
print(f"Strong bond: {strong:.2f} eV")
print(f"Weak bond: {weak:.2f} eV")
print(f"Cell length: {cell:.2f} nm")
print(f"Bound level, diagonalized: {level:.10f} eV")
print(f"Valence band edge: {valence:.4f} eV")
print(f"Conduction band edge: {conduction:.4f} eV")
print(f"Band gap: {conduction - valence:.4f} eV")
print(f"Depth below conduction edge: {depth:.4f} eV")
print(f"Amplitude ratio per cell: {state[2] / state[0]:.4f} (no unit)")
for n in range(3):
    print(f"Weight on Si atom {n}: {weights[n]:.5f} (no unit)")
print(f"Terminal weight, Green function: {residue:.5f} (no unit)")
print(f"Amplitude decay length: {cell / transfer_decay(e_T):.4f} nm")
print(f"States outside bands, weak cut: {weak_cut_count} (count)")
print(f"Level with random bonds and N energies: {level_random:.10f} eV")
print(f"Assumed terminal energy shift: +/-{end_shift:.2f} eV")
print(f"Level shift for + sign: {shift_up:.4f} eV")
print(f"Level shift for - sign: {shift_down:.4f} eV")
print(f"First-order size of that shift: {end_shift * (1 - r**2):.4f} eV")
print(f"Assumed Si-Si second-neighbour coupling: {second:.2f} eV")
print(f"Level shift from it: {level_second - e_T:.4f} eV")
print(f"First-order value of it: {-2 * r * second:.4f} eV")
print(f"Depth with this coupling: {depth_second:.4f} eV")
print(f"Assumed site disorder (std. dev.): {sigma:.2f} eV")
print(f"Level spread, sampled: {spread:.3f} eV")
print(f"Level spread, first order: {spread_formula:.3f} eV")
print(f"Short chain: {short_cells} cells")
print(f"Level shift in short chain: {short_shift:.2e} eV")
print(f"Write field: {10 * field_write:.1f} MV/cm")
print(f"Linear field shift: {field_slope * field_write:.4f} eV")
print(f"Quadratic field shift: {0.5 * curvature * field_write**2:.4f} eV")
print(f"Emission exponent at write field: {exponent_write:.2f} (no unit)")
print(f"Assumed attempt rate: {attempt:.0e} 1/s")
print(f"Write-field exp(exponent) / assumed rate, not the chain's lifetime: {np.exp(exponent_write) / attempt:.1e} s")
print(f"Hold field: {10 * field_hold:.1f} MV/cm")
print(f"Emission exponent at hold field: {exponent_hold:.1f} (no unit)")
print(f"Temperature of use: {temperature:.2f} K")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Depth / thermal energy: {depth / kT:.2f} (no unit)")
print(f"Thermal emission time at the assumed rate: {thermal_time:.1e} s")
print(f"Thermal emission time at the assumed rate: {thermal_time / const.year:.1f} years")
print(f"Assumed charge radius: {radius:.2f} nm")
print(f"Assumed electronic permittivity: {eps_fast:.1f} (relative)")
print(f"Assumed static permittivity: {eps_static:.1f} (relative)")
print(f"Repulsion of a second electron: {repulsion:.3f} eV")
print(f"Lattice polarization energy gain: {polarization:.3f} eV")
print(f"Two-hybrid chain, dangling level: {hybrid_level:.4f} eV")
print(f"Two-hybrid chain, shift from Si energy: {hybrid_level - e_T:.4f} eV")
print(f"Two-hybrid chain, conduction edge: {min(hybrid_high):.4f} eV")
print(f"Two-hybrid chain, depth: {min(hybrid_high) - hybrid_level:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Terminal (Si) orbital energy: 1.10 eV
Partner (N) orbital energy: -1.10 eV
Strong bond: 3.40 eV
Weak bond: 1.00 eV
Cell length: 0.30 nm
Bound level, diagonalized: 1.1000000000 eV
Valence band edge: -2.6401 eV
Conduction band edge: 2.6401 eV
Band gap: 5.2802 eV
Depth below conduction edge: 1.5401 eV
Amplitude ratio per cell: -0.2941 (no unit)
Weight on Si atom 0: 0.91349 (no unit)
Weight on Si atom 1: 0.07902 (no unit)
Weight on Si atom 2: 0.00684 (no unit)
Terminal weight, Green function: 0.91349 (no unit)
Amplitude decay length: 0.2451 nm
States outside bands, weak cut: 0 (count)
Level with random bonds and N energies: 1.1000000000 eV
Assumed terminal energy shift: +/-0.50 eV
Level shift for + sign: 0.4511 eV
Level shift for - sign: -0.4598 eV
First-order size of that shift: 0.4567 eV
Assumed Si-Si second-neighbour coupling: 0.20 eV
Level shift from it: -0.1248 eV
First-order value of it: -0.1176 eV
Depth with this coupling: 1.3880 eV
Assumed site disorder (std. dev.): 0.20 eV
Level spread, sampled: 0.183 eV
Level spread, first order: 0.183 eV
Short chain: 4 cells
Level shift in short chain: 2.46e-04 eV
Write field: 5.0 MV/cm
Linear field shift: -0.0142 eV
Quadratic field shift: -0.0006 eV
Emission exponent at write field: 18.42 (no unit)
Assumed attempt rate: 1e+13 1/s
Write-field exp(exponent) / assumed rate, not the chain's lifetime: 1.0e-05 s
Hold field: 1.0 MV/cm
Emission exponent at hold field: 92.1 (no unit)
Temperature of use: 358.15 K
Thermal energy: 0.03086 eV
Depth / thermal energy: 49.90 (no unit)
Thermal emission time at the assumed rate: 4.7e+08 s
Thermal emission time at the assumed rate: 14.9 years
Assumed charge radius: 0.30 nm
Assumed electronic permittivity: 4.0 (relative)
Assumed static permittivity: 7.0 (relative)
Repulsion of a second electron: 1.200 eV
Lattice polarization energy gain: 0.257 eV
Two-hybrid chain, dangling level: 0.9295 eV
Two-hybrid chain, shift from Si energy: -0.1705 eV
Two-hybrid chain, conduction edge: 2.5735 eV
Two-hybrid chain, depth: 1.6440 eV
ALL CHECKS PASSED
```
